# Ferrimagnetic resonance with two sublattices: solution key

**Conventions.** Sublattices 1 and 2 have magnetisations $\mathbf M_i=M_i\mathbf m_i$ with fixed lengths $M_i>0$ and unit vectors $\mathbf m_i$. Their gyromagnetic ratios are $\gamma_i=g_i\mu_B/\hbar>0$, and $s_i=M_i/\gamma_i$ is the magnitude of the angular-momentum density. The energy density is

$$E=\Lambda\,\mathbf M_1\cdot\mathbf M_2-B\,\hat{\mathbf z}\cdot(\mathbf M_1+\mathbf M_2),\qquad \Lambda=\mu_0\lambda,$$

with a dimensionless $\lambda>0$. Motion is uniform in space, and anisotropy and demagnetising fields are left out of the model.

In equilibrium $\mathbf m_1=+\hat{\mathbf z}$ and $\mathbf m_2=-\hat{\mathbf z}$. The applied induction $B\hat{\mathbf z}$ points along the net moment, so $B$ has the sign of $M_1-M_2$, and $0<|B|<\Lambda|M_1-M_2|$ unless a zero field is stated. Small transverse parts are written $\psi_i=m_{ix}+i\,m_{iy}\propto e^{i\omega t}$. A positive real part of $\omega$ means counterclockwise rotation seen from $+z$, and decay means $\operatorname{Im}\omega>0$.

## Problem 1. Linear equations of motion

Each sublattice obeys the Landau-Lifshitz-Gilbert equation

$$\dot{\mathbf m}_i=-\gamma_i\,\mathbf m_i\times\mathbf b_i+\alpha_i\,\mathbf m_i\times\dot{\mathbf m}_i,\qquad \mathbf b_i=-\partial E/\partial\mathbf M_i .$$

Linearise it about the equilibrium.

**Solution.** The effective fields are

$$\mathbf b_1=B\hat{\mathbf z}-\Lambda M_2\mathbf m_2,\qquad \mathbf b_2=B\hat{\mathbf z}-\Lambda M_1\mathbf m_1 .$$

For a vector $\mathbf m$ with transverse part $\psi$ and a field $\mathbf b$ with transverse part $\beta=b_x+ib_y$,

$$(\mathbf m\times\mathbf b)_x+i(\mathbf m\times\mathbf b)_y=-i\,b_z\psi+i\,m_z\beta .$$

To first order, sublattice 1 has $m_z=1$, $b_z=B+\Lambda M_2$ and $\beta=-\Lambda M_2\psi_2$. Sublattice 2 has $m_z=-1$, $b_z=B-\Lambda M_1$ and $\beta=-\Lambda M_1\psi_1$.

In the damping term $\dot m_z=0$ to first order, so this term gives $+i\alpha_1\dot\psi_1$ and $-i\alpha_2\dot\psi_2$. With $\dot\psi_i=i\omega\psi_i$ the equations become

$$\omega(1-i\alpha_1)\psi_1=\gamma_1\big[(B+\Lambda M_2)\psi_1+\Lambda M_2\psi_2\big],$$

$$\omega(1+i\alpha_2)\psi_2=\gamma_2\big[(B-\Lambda M_1)\psi_2-\Lambda M_1\psi_1\big].$$

The opposite signs in front of $\alpha_1$ and $\alpha_2$ come from the opposite equilibrium directions.

## Problem 2. The exchange mode without field

Set $\alpha_1=\alpha_2=0$. Find the characteristic equation, then the frequencies and mode shapes at $B=0$ for $s_1\neq s_2$.

**Solution.** The determinant of the two equations gives

$$\omega^2-T\omega-Q=0,$$

$$T=(\gamma_1+\gamma_2)B-\Lambda(\gamma_2M_1-\gamma_1M_2),\qquad Q=\gamma_1\gamma_2B\,[\Lambda(M_1-M_2)-B].$$

Since $M_i=\gamma_is_i$, the second bracket in $T$ is

$$\gamma_2M_1-\gamma_1M_2=\gamma_1\gamma_2(s_1-s_2).$$

At $B=0$ the constant $Q$ vanishes. The roots are $\omega=0$ and

$$\omega_{\rm ex}=-\Lambda\gamma_1\gamma_2(s_1-s_2),\qquad |\omega_{\rm ex}|=\mu_0\lambda\,|\gamma_2M_1-\gamma_1M_2| .$$

This is the Kaplan-Kittel exchange mode.

For $\omega=0$ the first equation requires $\psi_2=-\psi_1$. The sublattices stay antiparallel and tilt together, which costs no energy at $B=0$.

For $\omega=\omega_{\rm ex}$ the first equation gives

$$\frac{\psi_2}{\psi_1}=\frac{\omega_{\rm ex}}{\gamma_1\Lambda M_2}-1=-\frac{\gamma_2M_1}{\gamma_1M_2}=-\frac{s_1}{s_2}.$$

Hence $s_1\psi_1+s_2\psi_2=0$. Because $\mathbf m_i$ is antiparallel to the angular momentum of its sublattice, the total transverse angular momentum vanishes, as conservation requires of a mode that rotates at a nonzero frequency without external torque. The transverse magnetisation is

$$M_1\psi_1+M_2\psi_2=s_1(\gamma_1-\gamma_2)\psi_1,$$

which is nonzero when the two gyromagnetic ratios differ.

## Problem 3. The low mode in a weak field

Keep $\alpha_i=0$ and $s_1\ne s_2$. Find both frequencies to first order in $B$.

**Solution.** The product of the roots is $-Q$ and their sum is $T$. One root tends to $\omega_{\rm ex}$ as $B\to0$, so to first order the other one is

$$\omega_{\rm low}=\frac{-Q}{\omega_{\rm ex}}=\frac{-\gamma_1\gamma_2\Lambda B(M_1-M_2)}{-\Lambda\gamma_1\gamma_2(s_1-s_2)}=\gamma_{\rm eff}B,$$

$$\boxed{\gamma_{\rm eff}=\frac{M_1-M_2}{s_1-s_2}}$$

This is the Wangsness ratio: net magnetisation divided by net angular momentum. The coupling $\lambda$ has dropped out. The ratio is negative when one sublattice has the larger magnetisation and the other the larger angular momentum.

The sum of the roots then gives the high mode,

$$\omega_{\rm high}=\omega_{\rm ex}+(\gamma_1+\gamma_2-\gamma_{\rm eff})B,$$

again to first order in $B$.

## Problem 4. Damping of the two modes

Restore $\alpha_1,\alpha_2>0$, with $s_1\neq s_2$. Find the ratio of decay rate to angular frequency for the low mode to first order in $B$, and for the exchange mode at $B=0$ to first order in the $\alpha_i$.

**Solution.** Multiply the first equation of Problem 1 by $s_1$, the second by $s_2$, and add. The exchange terms cancel:

$$\omega\big[s_1(1-i\alpha_1)\psi_1+s_2(1+i\alpha_2)\psi_2\big]=B(M_1\psi_1+M_2\psi_2).$$

At $B=0$ the mode with $\omega=0$ has $\psi_2=-\psi_1$, with damping as without it. Inserting this shape gives the frequency to first order in $B$:

$$\omega_{\rm low}=\frac{(M_1-M_2)B}{s_1-s_2-i(\alpha_1s_1+\alpha_2s_2)} .$$

The numerator is positive, so $\operatorname{Im}\omega_{\rm low}>0$ on both sides of $s_1=s_2$. The ratio of decay rate to angular frequency is

$$\boxed{\alpha_{\rm eff}=\frac{\operatorname{Im}\omega_{\rm low}}{|\operatorname{Re}\omega_{\rm low}|}=\frac{\alpha_1s_1+\alpha_2s_2}{|s_1-s_2|}}$$

In a single-vector equation for $\mathbf m_1$ with the signed $\gamma_{\rm eff}$, the damping parameter is $+\alpha_{\rm eff}$ for $s_1>s_2$ and $-\alpha_{\rm eff}$ for $s_1<s_2$.

For the exchange mode, the determinant at $B=0$ yields

$$\omega=-\Lambda\gamma_1\gamma_2\,\frac{s_1-s_2-i(\alpha_1s_1+\alpha_2s_2)}{(1-i\alpha_1)(1+i\alpha_2)} .$$

To first order in the damping parameters, $1/[(1-i\alpha_1)(1+i\alpha_2)]=1+i(\alpha_1-\alpha_2)$. The imaginary part is therefore

$$\operatorname{Im}\omega=\Lambda\gamma_1\gamma_2\big[\alpha_1s_1+\alpha_2s_2-(\alpha_1-\alpha_2)(s_1-s_2)\big]=\Lambda\gamma_1\gamma_2(\alpha_1s_2+\alpha_2s_1).$$

The ratio for the exchange mode is $(\alpha_1s_2+\alpha_2s_1)/|s_1-s_2|$. It has the denominator of $\alpha_{\rm eff}$, but the weights $s_1$ and $s_2$ are interchanged.

## Problem 5. Angular-momentum compensation

(a) Without damping, find the frequencies at $s_1=s_2=s$ with $\gamma_1>\gamma_2$. (b) Find where the two modes have equal $|\omega|$. (c) Include damping at $s_1=s_2$ to leading order as $B\to0$ with $\alpha_i^2/B$ held fixed.

**Solution.** (a) At compensation $M_1-M_2=(\gamma_1-\gamma_2)s>0$, and $T=(\gamma_1+\gamma_2)B$ has lost its exchange term. The quadratic gives

$$\omega_\pm=\frac{(\gamma_1+\gamma_2)B}{2}\pm\sqrt{\frac{(\gamma_1-\gamma_2)^2B^2}{4}+\gamma_1\gamma_2\Lambda B(M_1-M_2)} .$$

To leading order in small $B$ this is a pair with opposite senses of rotation, as in an antiferromagnet:

$$\omega_\pm=\pm\Omega_0,\qquad \Omega_0=\sqrt{\gamma_1\gamma_2\,\Lambda B(M_1-M_2)} .$$

The divergence of $\gamma_{\rm eff}$ thus belongs to the expansion in $B$ at fixed $s_1-s_2$. At $s_1=s_2$ that linear law is replaced by a finite frequency proportional to $\sqrt B$.

(b) For general $s_1,s_2$ we have $Q>0$, so the roots are real and have opposite signs. Their magnitudes are

$$|\omega|_{\rm high,\,low}=\sqrt{T^2/4+Q}\;\pm\;|T|/2 .$$

They coincide at $T=0$, which means

$$s_1-s_2=\frac{(\gamma_1+\gamma_2)B}{\Lambda\gamma_1\gamma_2},\qquad |\omega|=\sqrt Q .$$

For $B>0$ this point lies on the side $s_1>s_2$. At $s_1=s_2$ the magnitudes differ by $(\gamma_1+\gamma_2)B$.

(c) In the stated limit $\omega$ scales as $\sqrt B$ and $\alpha_i$ as $\sqrt B$. The terms of order $B$ in the determinant are

$$\omega^2-iK\omega-\Omega_0^2=0,\qquad K=\Lambda\gamma_1\gamma_2\,s(\alpha_1+\alpha_2),$$

so that

$$\omega=\frac{iK}{2}\pm\sqrt{\Omega_0^2-\frac{K^2}{4}} .$$

The pair oscillates if $K<2\Omega_0$, and its decay rate $K/2$ is finite. If $K>2\Omega_0$, both roots are imaginary and the motion is overdamped.

## Problem 6. Two compensation compositions of a CoGd model alloy

Model the alloy Co$_{1-x}$Gd$_x$ with Co as sublattice 1 and Gd as sublattice 2. The following parameters are assumed, and all are independent of $x$:

- atom density $n=$ 7 × 10²⁸ m⁻³
- moments per atom $p_1\mu_B$ and $p_2\mu_B$ with $p_1=$ 1.5 and $p_2=$ 7
- $g$-factors $g_1=$ 2.2 and $g_2=$ 2.0

Find the compositions $x_M$ of equal magnetisation and $x_A$ of equal angular momentum, and the sign of $\gamma_{\rm eff}$ for all other compositions.

**Solution.** The sublattice quantities are

$$M_1=n\mu_Bp_1(1-x),\quad M_2=n\mu_Bp_2x,\quad s_1=n\hbar\frac{p_1}{g_1}(1-x),\quad s_2=n\hbar\frac{p_2}{g_2}x .$$

Setting $M_1=M_2$ and $s_1=s_2$ in turn gives

$$x_M=\frac{p_1}{p_1+p_2},\qquad x_A=\frac{p_1/g_1}{p_1/g_1+p_2/g_2}.$$

For this model $x_M=$ 0.1765 and $x_A=$ 0.1630. Angular momentum compensates at the lower Gd content because $g_1>g_2$.

Both differences are linear in $x$, so

$$\gamma_{\rm eff}(x)=\frac{\mu_B}{\hbar}\,\frac{p_1+p_2}{p_1/g_1+p_2/g_2}\,\frac{x_M-x}{x_A-x}.$$

The ratio is positive for $x<x_A$, negative for $x_A<x<x_M$ and positive again for $x>x_M$. It diverges at $x_A$ and passes through zero at $x_M$.

## Problem 7. Spectrum of the CoGd model alloy versus composition

Add the assumed values $\lambda=$ 100, $\alpha_1=$ 0.003 and $\alpha_2=$ 0.005, independent of $x$. A field of 0.2 T is applied along the net moment. Tabulate both undamped modes with $f=|\omega|/2\pi$ for $x=$ 0.10, 0.14, $x_A$, 0.17 and 0.20, and compare them with the low-field law. Then locate the crossing of the two magnitudes and describe the damped pair at $x_A$.

**Solution.** For the first four compositions $B=+$0.2 T. For the last one the net moment is antiparallel to the Co moment, so $B=-$0.2 T. The frequencies $f_{\rm low}$ and $f_{\rm high}$ follow from the magnitudes in Problem 5(b), while $\gamma_{\rm eff}$ and $\alpha_{\rm eff}$ are the low-field expressions.

| $x$ | $M_1-M_2$ (kA/m) | $s_1-s_2$ (J s/m³) | $\gamma_{\rm eff}/2\pi$ (GHz/T) | $\lvert\gamma_{\rm eff}B\rvert/2\pi$ (GHz) | $f_{\rm low}$ (GHz) | $f_{\rm high}$ (GHz) | $\alpha_{\rm eff}$ |
|---|---|---|---|---|---|---|---|
| 0.10 | 422 | 1.95 × 10⁻⁶ | 34.5 | 6.90 | 6.90 | 1320 | 0.0136 |
| 0.14 | 201 | 7.11 × 10⁻⁷ | 45.0 | 9.01 | 8.99 | 481 | 0.0437 |
| 0.1630 | 74.1 | 0 | diverges | diverges | 34.2 | 45.9 | diverges |
| 0.17 | 35.7 | −2.15 × 10⁻⁷ | −26.5 | 5.29 | 4.55 | 162 | 0.161 |
| 0.20 | −130 | −1.14 × 10⁻⁶ | 18.1 | 3.62 | 3.62 | 768 | 0.0332 |

At $x=$ 0.10, 0.14 and 0.20 the Wangsness law agrees with the root of the quadratic to within one percent. At $x=$ 0.17, between the two compensation points, it exceeds the root by more than a tenth. There $\gamma_{\rm eff}$ is negative, and the low mode rotates clockwise about the field.

Over the first three rows the low mode rises and the high mode falls. At $x_A$ both are finite, although $\gamma_{\rm eff}$ diverges and $\omega_{\rm ex}$ vanishes.

**Crossing.** The difference in angular momentum is

$$s_1-s_2=n\hbar\left(\frac{p_1}{g_1}+\frac{p_2}{g_2}\right)(x_A-x).$$

The condition $T=0$ then gives

$$x_c=x_A-\frac{(\gamma_1+\gamma_2)B}{\Lambda\gamma_1\gamma_2\,n\hbar\,(p_1/g_1+p_2/g_2)} .$$

Its value is $x_c=$ 0.1625, where both modes have $f=\sqrt Q/2\pi=$ 40.5 GHz and opposite senses of rotation.

**Damped pair at $x_A$.** The leading-order formulas of Problem 5(c) give $\Omega_0/2\pi=$ 40.1 GHz and a decay rate $K/2=$ 72.1 ns⁻¹. Since $K<2\Omega_0$, the pair oscillates, at

$$f=\frac{1}{2\pi}\sqrt{\Omega_0^2-K^2/4},$$

which equals 38.4 GHz. In this model the low mode and the exchange mode therefore turn, at angular-momentum compensation, into an antiferromagnetic pair with finite frequency and finite decay rate.